# Counting polynomial solutions with charges on a line

**Lecturer:** Take real points $a_0<a_1<\dots<a_p$ with $p\ge1$, and weights $g_k>0$. The equation is

$$y''+\sum_{k=0}^{p}\frac{g_k}{z-a_k}\,y'+\frac{C(z)}{A(z)}\,y=0,\qquad A(z)=\prod_{k=0}^{p}(z-a_k).$$

Here $C$ is a polynomial that is not prescribed. The claim, the Heine-Stieltjes theorem, is that for each integer $n\ge0$ the number of polynomials $C$ that admit a polynomial solution $y$ of degree $n$ is

$$\frac{(n+p-1)!}{n!\,(p-1)!}.$$

There is one $C$ for each way of distributing $n$ zeros over the $p$ intervals $(a_{k-1},a_k)$.

**Student:** You leave $C$ free. Why should that give a finite number instead of a continuum?

**Lecturer:** Because $y$ restricts $C$ strongly. Multiply by $A$ and set $B=A\sum_k g_k/(z-a_k)$, a polynomial of degree $p$ with leading coefficient $G=\sum_k g_k$:

$$A\,y''+B\,y'+C\,y=0. \tag{1}$$

Normalise $y=z^n+\dots$. The coefficient of $z^{n+p-1}$ in $Ay''+By'$ is $n(n-1)+Gn$. For $n\ge1$ this is positive, so $C$ has degree $p-1$ and

$$C(z)=-n(n-1+G)\,z^{p-1}+\dots \tag{2}$$

For $n=0$, $y=1$ forces $C=0$. That is one polynomial, and the formula gives 1. From here on $n\ge1$.

## From the equation to a force balance

**Student:** You will want to talk about the zeros of $y$. What if two of them coincide, or one sits on an $a_k$?

**Lecturer:** Equation (1) forbids both. Suppose $y=(z-a_j)^m u(z)$ with $m\ge1$ and $u(a_j)\neq0$. Near $a_j$ we have $A=A'(a_j)(z-a_j)+\dots$ and $B(a_j)=g_jA'(a_j)$. The coefficient of $(z-a_j)^{m-1}$ in (1) is

$$A'(a_j)\,u(a_j)\,m\,(m-1+g_j),$$

since $Cy$ starts at order $m$ or higher. The $a_k$ are distinct, so $A'(a_j)\ne0$, and $g_j>0$ makes the last factor positive. The coefficient cannot vanish, a contradiction.

Now suppose $y$ has a zero of order $m\ge2$ at $z_0$, not one of the $a_k$. With $y=(z-z_0)^m u$, the coefficient of $(z-z_0)^{m-2}$ in (1) is $A(z_0)\,u(z_0)\,m(m-1)\neq0$, again a contradiction. So $y=\prod_{i=1}^n(z-z_i)$ with distinct $z_i$, none equal to an $a_k$.

Put $z=z_i$ in (1). The term $Cy$ drops out. Writing $y=(z-z_i)u$ gives $y'(z_i)=u(z_i)$ and $y''(z_i)=2u'(z_i)$, hence

$$\frac{y''(z_i)}{y'(z_i)}=\sum_{j\ne i}\frac{2}{z_i-z_j}.$$

Dividing (1) by $A(z_i)y'(z_i)$ leaves

$$\sum_{k=0}^{p}\frac{g_k}{z_i-a_k}+\sum_{j\neq i}\frac{2}{z_i-z_j}=0,\qquad i=1,\dots,n. \tag{3}$$

**Student:** That is a necessary condition. You evaluated the equation at $n$ points and threw the rest away.

**Lecturer:** Nothing was lost. Take distinct $z_i$, away from the $a_k$, that satisfy (3), and form $y=\prod(z-z_i)$. Then $Ay''+By'$ vanishes at every $z_i$. These are simple zeros of $y$, so $y$ divides $Ay''+By'$. Call the quotient $-C$. It is a polynomial, and (1) holds. So degree-$n$ solutions and solutions of (3) correspond one to one, up to the labelling of the zeros.

## Why the zeros are real

**Student:** The $z_i$ could still be complex. Nothing in (3) says they lie between the $a_k$.

**Lecturer:** The signs say so. Take the complex conjugate of (3) and use $1/\overline{w}=w/|w|^2$:

$$\sum_k\frac{g_k\,(z_i-a_k)}{|z_i-a_k|^2}+\sum_{j\ne i}\frac{2\,(z_i-z_j)}{|z_i-z_j|^2}=0. \tag{4}$$

Choose $z_i$ with the largest imaginary part and suppose that part is positive. In the imaginary part of (4) each term of the first sum is positive and each term of the second is at least zero. The total cannot vanish. So no zero lies above the real axis. The same argument with the smallest imaginary part excludes zeros below it.

All $z_i$ are therefore real. If the largest one exceeded $a_p$, every term of (3) for it would be positive. If the smallest one were below $a_0$, every term would be negative. So all zeros lie between $a_0$ and $a_p$, and since none is an $a_k$, each lies in one of the $p$ open intervals.

## One equilibrium per distribution

**Student:** So every solution has a distribution $(n_1,\dots,n_p)$ with $n_1+\dots+n_p=n$. I don't see that every distribution occurs, or that it occurs once.

**Lecturer:** This is where the energy enters. Fix a distribution. Let $\Omega$ be the set of ordered positions $\xi_1<\dots<\xi_n$ with the first $n_1$ in $(a_0,a_1)$, the next $n_2$ in $(a_1,a_2)$, and so on. It is defined by strict linear inequalities, so it is open and convex, and it is bounded. On it define

$$U=-\sum_{i}\sum_k g_k\ln|\xi_i-a_k|-2\sum_{i<j}\ln|\xi_i-\xi_j|. \tag{5}$$

With a pair energy $-2qq'\ln r$, this is the energy of $n$ movable unit charges among fixed charges $g_k/2$ at the $a_k$, without the constant energy of the fixed charges among themselves. Differentiation gives

$$-\frac{\partial U}{\partial \xi_i}=\sum_k\frac{g_k}{\xi_i-a_k}+\sum_{j\ne i}\frac{2}{\xi_i-\xi_j}.$$

So (3) states that the force on each charge vanishes.

*Existence.* No distance in (5) exceeds $a_p-a_0$, so each term is bounded below. At a boundary point of $\Omega$ some $\xi_i$ meets an $a_k$ or another $\xi_j$, so on approach at least one term tends to $+\infty$, and $U\to+\infty$. A set $\{U\le U_0\}$ is then closed and bounded. The continuous function $U$ takes its minimum there, at an interior point of $\Omega$, where the gradient is zero.

*Uniqueness.* For a displacement $v=(v_1,\dots,v_n)\neq0$ the second derivative of $U$ is

$$\sum_{i,j}v_iv_j\frac{\partial^2U}{\partial\xi_i\partial\xi_j}=\sum_i\sum_k\frac{g_kv_i^2}{(\xi_i-a_k)^2}+2\sum_{i<j}\frac{(v_i-v_j)^2}{(\xi_i-\xi_j)^2}>0. \tag{6}$$

Suppose there were two stationary points in $\Omega$. The segment between them lies in $\Omega$ by convexity. Along it the derivative of $U$ would vanish at both ends, yet by (6) it increases strictly. That is impossible. So each distribution has one equilibrium, and it is the minimum.

**Student:** Earnshaw's theorem says that electrostatic charges have no stable equilibrium. Your minimum contradicts it.

**Lecturer:** The charges here are confined to the line, and the minimum is taken over positions on the line. Let one charge leave it, with coordinates $(\xi_i,\eta)$ and the others held fixed. Away from the other charges, $\ln r$ satisfies the two-dimensional Laplace equation, so $\partial^2U/\partial\eta^2=-\partial^2U/\partial\xi_i^2$. By (6) this is negative. In the plane the equilibrium is a saddle, as Earnshaw's theorem requires.

## The count

**Student:** You have now counted the polynomials $y$. The theorem counts the polynomials $C$. Could two distributions share one $C$?

**Lecturer:** Suppose two different monic solutions $y_1,y_2$ of degree $n$ belong to the same $C$. Equation (1) is linear, so $y_1-y_2$ is a nonzero polynomial solution of some degree $m<n$. The leading coefficient then requires

$$m(m-1+G)=n(n-1+G).$$

But the difference of the two sides is $(n-m)(n+m-1+G)$, which is positive because $n\ge1$ and $G>0$. So different distributions give different $C$.

What remains is to count the distributions. Write $n$ stars and $p-1$ bars in a row, where the bars separate the intervals. Choosing the places of the bars among $n+p-1$ places gives

$$\binom{n+p-1}{p-1}=\frac{(n+p-1)!}{n!\,(p-1)!}.$$

This proves the theorem.

## Ellipsoidal harmonics

**Student:** What do charges on a line have to do with the plasmon of a triaxial nanoparticle?

**Lecturer:** They fix its potential. Let the semi-axes squared be $\alpha_1>\alpha_2>\alpha_3>0$, and try the polynomial

$$V=\prod_{i=1}^nS_i,\qquad S_i=\sum_{s=1}^3\frac{x_s^2}{\alpha_s+\theta_i}-1,$$

with distinct $\theta_i$. Two facts are needed:

$$\nabla^2S_i=\sum_s\frac{2}{\alpha_s+\theta_i},\qquad \nabla S_i\cdot\nabla S_j=\sum_s\frac{4x_s^2}{(\alpha_s+\theta_i)(\alpha_s+\theta_j)}=\frac{4(S_i-S_j)}{\theta_j-\theta_i}.$$

The last step uses partial fractions. In the product rule for $\nabla^2V$ each pair $i\ne j$ appears twice, and $(S_i-S_j)/(S_iS_j)=1/S_j-1/S_i$. Collecting the terms with $1/S_i$ gives

$$\nabla^2V=4\sum_i\frac{V}{S_i}\left[\sum_s\frac{1/2}{\theta_i+\alpha_s}+\sum_{j\ne i}\frac{2}{\theta_i-\theta_j}\right].$$

The bracket is the left side of (3) with $p=2$, fixed points $-\alpha_1<-\alpha_2<-\alpha_3$ and all $g_k=1/2$. Each equilibrium gives a harmonic polynomial of degree $2n$, and there are $n+1$ equilibria.

**Student:** That is the inside. A plasmon also needs a field outside that decays.

**Lecturer:** Outside the particle define $\lambda\ge0$ by $\sum_sx_s^2/(\alpha_s+\lambda)=1$. The left side decreases with $\lambda$, so $\lambda$ is unique, and the surface is $\lambda=0$. Put $Q=\sum_sx_s^2/(\alpha_s+\lambda)^2$. Differentiating the definition once gives

$$\partial_s\lambda=\frac{2x_s}{(\alpha_s+\lambda)Q},\qquad|\nabla\lambda|^2=\frac4Q.$$

Differentiate once more, and write $R=\sum_sx_s^2/(\alpha_s+\lambda)^3$:

$$Q\,\nabla^2\lambda+\nabla Q\cdot\nabla\lambda=\sum_s\frac{2}{\alpha_s+\lambda}-\frac{4R}{Q},\qquad \nabla Q\cdot\nabla\lambda=\frac{4R}{Q}-\frac{8R}{Q}=-\frac{4R}{Q}.$$

The terms in $R$ cancel. With $\Delta(\lambda)=\sqrt{(\lambda+\alpha_1)(\lambda+\alpha_2)(\lambda+\alpha_3)}$ and $E(\lambda)=\prod_i(\lambda-\theta_i)$ the results are

$$\nabla^2\lambda=\frac4Q\frac{\Delta'}{\Delta},\qquad \nabla V\cdot\nabla\lambda=\frac4Q\frac{E'}{E}V.$$

The second follows from the same partial fractions, which give $\nabla S_i\cdot\nabla\lambda=(4/Q)\,S_i/(\lambda-\theta_i)$. Try $Vf(\lambda)$ outside:

$$\nabla^2(Vf)=\frac{4}{Q}\,V\left[f''+\left(\frac{\Delta'}{\Delta}+\frac{2E'}{E}\right)f'\right]=0\quad\Longrightarrow\quad f(\lambda)=\int_\lambda^\infty\frac{dt}{E(t)^2\Delta(t)}.$$

The integrand is finite because every $\theta_i$ is negative. Far away $\lambda$ grows as $r^2$, so $f$ falls as $r^{-4n-1}$ and $Vf$ as $r^{-2n-1}$ or faster.

**Student:** And the resonance condition?

**Lecturer:** The premises are electrostatic fields, no applied field, permittivity $\varepsilon_\text{in}$ inside and $\varepsilon_m$ outside, both relative to vacuum. The potential is $V$ inside and $Vf(\lambda)/f(0)$ outside, so it is continuous. The normal points along $\nabla\lambda$. Continuity of the normal displacement gives

$$\varepsilon_\text{in}\frac{E'(0)}{E(0)}=\varepsilon_m\left[\frac{E'(0)}{E(0)}+\frac{f'(0)}{f(0)}\right].$$

Insert $f'(0)=-1/[E(0)^2\Delta(0)]$:

$$\frac{\varepsilon_\text{in}}{\varepsilon_m}=1-\frac1{\mathcal N},\qquad \mathcal N=E(0)\,E'(0)\,\Delta(0)\int_0^\infty\frac{dt}{E(t)^2\Delta(t)}. \tag{7}$$

**Student:** Does that reduce to a sphere?

**Lecturer:** Let all $\alpha_s$ tend to 1. The zeros are trapped between the $-\alpha_s$, so $E\to(1+t)^n$. Then $\mathcal N\to n/(2n+1/2)$ and $\varepsilon_\text{in}/\varepsilon_m\to-(2n+1)/(2n)$. With $l=2n$ this is $-(l+1)/l$, the condition obtained by matching $r^l$ to $r^{-l-1}$ on a sphere.

## Numerical illustration

**Student:** Then show me numbers for $n=2$. I expect three modes.

**Lecturer:** Take a model metal nanoparticle with semi-axes 30 nm, 20 nm and 10 nm, embedded in a model oxide with assumed relative permittivity 4. The metal has the lossless Drude form $\varepsilon_\text{in}=1-\omega_p^2/\omega^2$ with an assumed $\hbar\omega_p$ of 9 eV. The energies below are results of this model.

Measure lengths in units of the shortest semi-axis. The fixed charges sit at −9, −4 and −1. Write $A=z^3+s_1z^2+s_2z+s_3$, so $B=A'/2$. Equation (2) with $G=3/2$ gives $C=-5z-\tau$ with unknown $\tau$. Insert $y=z^2+uz+v$ in (1) and compare powers:

$$4s_1-\tfrac72u=\tau,\qquad 3s_2+s_1u-5v=\tau u,\qquad 2s_3+\tfrac12s_2u=\tau v.$$

The first two equations give $u=\tfrac27(4s_1-\tau)$ and $v=\tfrac15[(s_1-\tau)u+3s_2]$. The third becomes

$$\tau^3-5s_1\tau^2+(4s_1^2+13s_2)\tau-10s_1s_2-35s_3=0.$$

Each root $\tau$ fixes one $C$, and the zeros of $y$ are $\theta_1,\theta_2$. Equation (7) then gives $\varepsilon_\text{in}$, and the Drude form gives $\hbar\omega=\hbar\omega_p/\sqrt{1-\varepsilon_\text{in}}$. The distribution lists the zeros in the left and the right interval.

| Distribution | $\tau$ | $\theta_1$ | $\theta_2$ | $\varepsilon_\text{in}$ | $\hbar\omega$ (eV) |
|---|---|---|---|---|---|
| (2, 0) | 9.73 | −8.34 | −4.88 | −7.96 | 3.01 |
| (1, 1) | 21.6 | −8.03 | −1.81 | −4.98 | 3.68 |
| (0, 2) | 38.7 | −3.53 | −1.41 | −4.35 | 3.89 |

**Student:** Three roots, three distributions, and the formula gives $3!/(2!\,1!)=3$.

**Lecturer:** And each pair $\theta_1,\theta_2$ is the equilibrium of two unit charges among three fixed charges $g_k/2$. These positions fix the potential of the mode, and through (7) its plasmon energy.